**Kirchhoff conductivity of a voxelised porous layer: conservation, bounds and convergence**

The program computes the conductivity `s_a` of a periodic two-phase voxel network along axis `a`, with pore fraction `phi`, pore and wall conductivities `s1` and `s2`, voxel edge `h`, cell edge `L` and lattice structure number `A`. It asserts agreement with a least-squares solution of the full half-bond network, the two laminate limits, equal currents through all planes, and the weak-contrast coefficient given by `A`. It also asserts the lattice bounds on each axis of a porous cell and the Hashin-Shtrikman upper bound for the axis average. A random voxel mixture is required to break the Hashin-Shtrikman lower bound on its coarsest grid and to satisfy it after fourfold refinement; the output shows 0.699 rising to 0.717 against a bound of 0.714. Further assertions cover the decay of the lattice excess with `h`, the fall of scatter with `L`, and the transfer of the grid correction between cell sizes. For 60 % porosity and insulating walls, the extrapolated conductivity is 0.40 of the electrolyte value. With the rough inputs of the example, a 10 µm layer has a resistance of 0.050 Ω cm² and an ohmic drop of 1.0 mV at 20 mA/cm².

## Program and output

```python
"""
Effective conductivity of a periodic voxelised two-phase layer.

Result under test: Kirchhoff's equations on the voxel network give a relative
conductivity s_a along axis a that (i) carries equal current through all planes,
(ii) obeys two-sided bounds containing the lattice number A_a, and (iii) has an
axis average below the Hashin-Shtrikman (HS) upper bound, while the HS lower
bound can be broken on a coarse grid.  Bulk values need large cells, small voxels.

Symbols: phi = pore fraction, s1 = pore conductivity, s2 = wall conductivity
(s2 < s1), A = lattice structure number, h = voxel edge, L = cell edge,
ell = correlation length of the Gaussian field whose level set is the wall.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.fft import rfftn, irfftn, fftn
from scipy.ndimage import distance_transform_edt
from scipy.stats import norm

rng = np.random.default_rng(7)


@lru_cache(maxsize=None)
def inverse_laplacian(n):
    q = 4 * np.sin(np.pi * np.arange(n) / n) ** 2
    lap = q[:, None, None] + q[None, :, None] + q[None, None, :n // 2 + 1]
    lap[0, 0, 0] = 1.0
    inv = 1 / lap
    inv[0, 0, 0] = 0.0
    return inv


def solve_network(sigma, axis=0, tol=1e-5):
    """Return conductivity from dissipation, and the bond currents on 3 axes."""
    n = sigma.shape[0]
    inv = inverse_laplacian(n)
    bonds = []
    for a in range(3):
        nb = np.roll(sigma, -1, a)
        total = sigma + nb
        bonds.append(2 * sigma * nb / np.where(total > 0, total, 1.0))

    def apply(v):
        out = np.zeros_like(v)
        for a in range(3):
            flux = bonds[a] * (np.roll(v, -1, a) - v)
            out += np.roll(flux, 1, a) - flux
        return out

    def precondition(r):
        return irfftn(rfftn(r) * inv, s=r.shape)

    v = np.zeros_like(sigma)
    r = bonds[axis] - np.roll(bonds[axis], 1, axis)
    if np.abs(r).max() > 1e-14:
        z = precondition(r)
        p = z.copy()
        rz = np.vdot(r, z)
        target = tol ** 2 * rz
        for _ in range(1500):
            ap = apply(p)
            step = rz / np.vdot(p, ap)
            v += step * p
            r -= step * ap
            z = precondition(r)
            rz_new = np.vdot(r, z)
            if rz_new < target:
                break
            p = z + (rz_new / rz) * p
            rz = rz_new
        else:
            raise RuntimeError("network solver did not converge")
    power, currents = 0.0, []
    for a in range(3):
        grad = np.roll(v, -1, a) - v + (1.0 if a == axis else 0.0)
        currents.append(bonds[a] * grad)
        power += np.mean(bonds[a] * grad ** 2)
    return power, currents


def half_bond_reference(sigma, axis):
    """Full network with explicit face nodes, solved by dense least squares."""
    n = sigma.shape[0]
    size = n ** 3
    ids = np.arange(size).reshape(sigma.shape)
    incidence, weight, drop = [], [], []
    for a in range(3):
        nbr = np.roll(ids, -1, a).ravel()
        for c in range(size):
            face = size * (1 + a) + c
            for start, end, voxel in ((c, face, c), (face, nbr[c], nbr[c])):
                row = np.zeros(4 * size)
                row[start], row[end] = -1, 1
                incidence.append(row)
                weight.append(2 * sigma.ravel()[voxel])
                drop.append(0.5 if a == axis else 0.0)
    root = np.sqrt(np.array(weight))
    mat, rhs = root[:, None] * np.array(incidence), root * np.array(drop)
    v = np.linalg.lstsq(mat, -rhs, rcond=None)[0]
    return np.sum((mat @ v + rhs) ** 2) / size


def lattice_numbers(pore):
    n = pore.shape[0]
    chi = pore - pore.mean()
    spectrum = np.abs(fftn(chi)) ** 2 / chi.size ** 2
    q1 = np.sin(np.pi * np.arange(n) / n) ** 2
    q = np.meshgrid(q1, q1, q1, indexing="ij", sparse=True)
    total = q[0] + q[1] + q[2]
    total[0, 0, 0] = 1.0
    return np.array([np.sum(spectrum * (x + x * (1 - x) / total)) for x in q])


def bounds(phi, s1, s2, A):
    low = s2 + phi ** 2 / (phi / (s1 - s2) + A / s2) if s2 > 0 else 0.0
    high = s1 - (1 - phi) ** 2 / ((1 - phi) / (s1 - s2) - A / s1)
    return low, high


def gaussian_field(n, h, ell, stretch=1.0):
    k = 2 * np.pi * np.fft.fftfreq(n, h)
    kz = 2 * np.pi * np.fft.rfftfreq(n, h)
    k2 = (stretch * k[:, None, None]) ** 2 + k[None, :, None] ** 2 + kz ** 2
    noise = rng.standard_normal((n, n, n))
    return irfftn(rfftn(noise) * np.exp(-k2 * ell ** 2 / 4), s=noise.shape)


def pores_of(field, phi):
    m = int(round(phi * field.size))
    return field < np.partition(field.ravel(), m)[m]


def strided_value(field, phi, stride):
    """Mean over shifted coarse grids cut from one fine field."""
    vals = []
    for j in range(stride):
        cut = np.ascontiguousarray(field[j::stride, j::stride, j::stride])
        vals.append(solve_network(pores_of(cut, phi).astype(float))[0])
    return np.mean(vals)


phi, ell, h0 = 0.60, 4.0, 2.0
print(f"porosity {phi:.2f}; correlation length {ell:.1f} nm; base voxel {h0:.1f} nm")

# Solver against the full half-bond network, with some insulating voxels
small = rng.choice([0.0, 0.3, 1.0], size=(4, 4, 4), p=[0.2, 0.3, 0.5])
worst = 0.0
for a in range(3):
    worst = max(worst, abs(solve_network(small, a, 1e-10)[0]
                           - half_bond_reference(small, a)))
assert worst < 1e-8
print(f"largest solver difference from half-bond network: {worst:.1e}")

# Laminates: both bounds must meet at the solved value
lam = np.zeros((10, 10, 10), bool)
lam[:6] = True
lam_A = lattice_numbers(lam)
lam_values = []
for a in (0, 1):
    val = solve_network(np.where(lam, 1.0, 0.1), a, 1e-10)[0]
    lo, hi = bounds(0.6, 1.0, 0.1, lam_A[a])
    assert abs(val - lo) < 1e-8 and abs(val - hi) < 1e-8
    lam_values.append(val)
assert abs(lam_values[0] - 1 / (0.6 / 1.0 + 0.4 / 0.1)) < 1e-8
assert abs(lam_values[1] - (0.6 * 1.0 + 0.4 * 0.1)) < 1e-8
print(f"laminate, wall/pore 0.1: across {lam_values[0]:.4f}, along {lam_values[1]:.4f}")

# Current conservation in a porous cell with insulating walls
pore = pores_of(gaussian_field(24, h0, ell), phi)
frac = pore.mean()
value, currents = solve_network(pore.astype(float), 0, 1e-10)
planes = currents[0].mean(axis=(1, 2))
node_error = np.abs(sum(c - np.roll(c, 1, a) for a, c in enumerate(currents))).max()
spread = np.ptp(planes) / planes.mean()
assert spread < 1e-7 and node_error < 1e-7
assert abs(planes.mean() - value) < 1e-7
print(f"test cell 48 nm: relative conductivity {value:.5f}")
print(f"relative spread of plane currents {spread:.1e}; worst node {node_error:.1e}")

# Weak contrast: second-order coefficient from solves against Fourier sum
A = lattice_numbers(pore)
eps = 0.01
chi = pore - frac
plus = solve_network(1 + eps * chi, 0, 1e-9)[0]
minus = solve_network(1 - eps * chi, 0, 1e-9)[0]
coef = (2 - plus - minus) / (2 * eps ** 2)
assert abs(coef / A[0] - 1) < 2e-3
print(f"weak-contrast coefficient: solved {coef:.5f}, Fourier sum {A[0]:.5f}")
print(f"continuum isotropic coefficient {frac * (1 - frac) / 3:.5f}")

# Lattice bounds on every axis, HS upper bound for the average
for s2 in (0.1, 0.0):
    vals = []
    for a in range(3):
        val = solve_network(np.where(pore, 1.0, s2), a, 1e-7)[0]
        lo, hi = bounds(frac, 1.0, s2, A[a])
        assert lo - 1e-9 <= val <= hi + 1e-9
        vals.append(val)
        if a == 0:
            first = (lo, val, hi)
    hs = bounds(frac, 1.0, s2, frac * (1 - frac) / 3)
    assert np.mean(vals) <= hs[1]
    print(f"wall/pore {s2:.1f}, axis 1: lattice low {first[0]:.4f}, "
          f"value {first[1]:.4f}, lattice high {first[2]:.4f}")
    print(f"  axis average {np.mean(vals):.4f}; HS {hs[0]:.4f} to {hs[1]:.4f}")

# Random voxels at contrast 2: HS lower bound broken, then recovered
order = rng.permutation(12 ** 3).reshape(12, 12, 12)
blocks = order < 12 ** 3 // 2
hs = bounds(0.5, 1.0, 0.5, 0.25 / 3)
refined = []
for m in (1, 2, 4):
    fine = np.kron(blocks, np.ones((m, m, m))) > 0.5
    refined.append(np.mean([solve_network(np.where(fine, 1.0, 0.5), a)[0]
                            for a in range(3)]))
assert refined[0] < hs[0] < refined[2] < hs[1]
assert refined[0] < refined[1] < refined[2]
print(f"random voxels, wall/pore 0.5: HS {hs[0]:.5f} to {hs[1]:.5f}")
print("  1, 2, 4 cells per voxel edge: " + ", ".join(f"{x:.5f}" for x in refined))

# Excess trace of the lattice numbers for a smooth interface
field = gaussian_field(96, 0.25, ell)
excess = []
for stride in (4, 2, 1):
    p = pores_of(field[::stride, ::stride, ::stride], phi)
    excess.append(lattice_numbers(p).sum() - p.mean() * (1 - p.mean()))
assert min(excess) > 0 and 1.7 < excess[1] / excess[2] < 2.3
print("excess trace at h = 1, 0.5, 0.25 nm: " + ", ".join(f"{x:.5f}" for x in excess))

# Finite-size series at fixed voxel edge
size_stats, wall_chords, pore_chords, deep = [], [], [], []
eps0, q = const.epsilon_0, const.e
doping, bending = 5e18, 0.3                       # cm^-3, V (rough)
depletion = np.sqrt(2 * 11.7 * eps0 * bending / (q * doping * 1e6)) * 1e9
for n, count in ((12, 48), (24, 16), (48, 6)):
    vals = []
    for _ in range(count):
        p = pores_of(gaussian_field(n, h0, ell), phi)
        vals.append(solve_network(p.astype(float))[0])
        if n == 48:
            crossing = np.mean([np.mean(p != np.roll(p, 1, a)) for a in range(3)]) / h0
            wall_chords.append(2 * (1 - phi) / crossing)
            pore_chords.append(2 * phi / crossing)
            dist = distance_transform_edt(~np.pad(p, 8, mode="wrap"))[8:-8, 8:-8, 8:-8]
            deep.append(np.mean(dist[~p] * h0 - h0 / 2 > depletion))
    size_stats.append((np.mean(vals), np.std(vals, ddof=1), count))
    print(f"L = {n * h0:.0f} nm, {count} cells: mean {size_stats[-1][0]:.4f}, "
          f"scatter {size_stats[-1][1]:.4f}")
assert size_stats[0][1] > 3 * size_stats[2][1]
print(f"scatter ratio L = 24 to 96 nm: {size_stats[0][1] / size_stats[2][1]:.1f}"
      f" (L^-3/2 law: {4 ** 1.5:.1f})")
wall, pore_width = np.mean(wall_chords), np.mean(pore_chords)
rice = np.exp(-norm.ppf(phi) ** 2 / 2) / (np.pi * ell)
assert abs(wall * rice / (2 * (1 - phi)) - 1) < 0.06
print(f"mean chord: wall {wall:.1f} nm (level-crossing formula "
      f"{2 * (1 - phi) / rice:.1f} nm), pore {pore_width:.1f} nm")

# Voxel refinement on small cells, then transfer check on larger cells
table = []
for _ in range(5):
    f = gaussian_field(48, 0.5, ell)
    table.append([strided_value(f, phi, s) for s in (4, 2, 1)])
grid = np.mean(table, axis=0)
assert grid[1] - grid[0] > grid[2] - grid[1] > 0
limit = 2 * grid[2] - grid[1]
print("L = 24 nm, h = 2, 1, 0.5 nm: " + ", ".join(f"{x:.4f}" for x in grid)
      + f"; linear limit {limit:.4f}")
pairs = []
for _ in range(3):
    f = gaussian_field(48, 1.0, ell)
    pairs.append([strided_value(f, phi, s) for s in (2, 1)])
pair = np.mean(pairs, axis=0)
gain_small, gain_large = grid[1] / grid[0], pair[1] / pair[0]
assert abs(gain_small - gain_large) < 0.06
print(f"gain from h = 2 to 1 nm: L = 24 nm {gain_small:.3f}, L = 48 nm {gain_large:.3f}")

relative = size_stats[2][0] * limit / grid[0]
finest = size_stats[2][0] * grid[2] / grid[0]
stat_error = size_stats[2][1] / np.sqrt(size_stats[2][2])
hs_top = bounds(phi, 1.0, 0.0, phi * (1 - phi) / 3)[1]
assert finest < relative < hs_top
print(f"grid correction factor {limit / grid[0]:.3f}")
print(f"bulk relative conductivity {relative:.3f}; with h = 0.5 nm factor {finest:.3f}")
print(f"standard error of large-cell mean {stat_error:.4f}; HS upper bound {hs_top:.3f}")

# Electrolyte-filled layer: rough typical inputs
sigma_el, thick_um, j_ma, temp = 50.0, 10.0, 20.0, 298.0   # mS/cm, um, mA/cm2, K
sigma_layer = sigma_el * relative
resistance = thick_um * 1e-4 / (sigma_layer * 1e-3)
drop_mv = j_ma * resistance
thermal_mv = const.k * temp / q * 1e3
print(f"inputs: {sigma_el:.0f} mS/cm, {thick_um:.0f} um, {j_ma:.0f} mA/cm2, {temp:.0f} K")
print(f"layer conductivity {sigma_layer:.1f} mS/cm; resistance {resistance:.4f} ohm cm2")
print(f"ohmic drop {drop_mv:.2f} mV; thermal voltage {thermal_mv:.1f} mV")

# Size of neglected effects
assert np.mean(deep) < 0.01
print(f"doping {doping:.0e} cm^-3, bending {bending:.1f} V: depletion {depletion:.1f} nm")
print(f"wall volume deeper than depletion width: {100 * np.mean(deep):.3f} %")
long_vals = [solve_network(pores_of(gaussian_field(24, h0, ell, 2.0), phi)
                           .astype(float))[0] for _ in range(16)]
elongation = np.mean(long_vals) / size_stats[1][0]
assert elongation > 1
print(f"pores stretched 2x along current: conductivity times {elongation:.2f}")
mobility, charge, eps_r = 5e-8, 0.02, 60.0        # m2/Vs, C/m2, relative (rough)
surface = charge * mobility * 4 / (pore_width * 1e-9) / (sigma_el * 0.1)
F = const.e * const.N_A
ions = sigma_el * 0.1 / (2 * F * mobility)
debye = np.sqrt(eps_r * eps0 * const.R * temp / (2 * F ** 2 * ions)) * 1e9
print(f"inputs: ion mobility {mobility * 1e4:.0e} cm2/Vs, wall charge "
      f"{charge * 100:.0f} uC/cm2, permittivity {eps_r:.0f}")
print(f"surface conduction neglecting co-ion loss {100 * surface:.1f} % of pore; Debye length {debye:.2f} nm")
d_hf, d_h2, c_hf, c_h2 = 1e-5, 3e-5, 10.0, 1e-3   # cm2/s, cm2/s, mol/L, mol/L per bar
# Diffusion through the pores has the same geometric factor as conduction.
flux_length = j_ma * 1e-3 * thick_um * 1e-4 / (F * relative)
hf_loss = 3 * flux_length / d_hf * 1e3
h2_bar = 0.5 * flux_length / d_h2 * 1e3 / c_h2
gamma = 0.03                                      # N/m (rough)
bubble_bar = 4 * gamma / (pore_width * 1e-9) / 1e5
print(f"inputs: D(HF) {d_hf:.0e}, D(H2) {d_h2:.0e} cm2/s; HF {c_hf:.0f} mol/L; "
      f"H2 {c_h2 * 1e3:.0f} mmol/L/bar")
print(f"HF drop across layer {hf_loss:.3f} mol/L = {100 * hf_loss / c_hf:.1f} % of bulk")
print(f"H2 excess pressure {h2_bar:.1f} bar; bubble pressure {bubble_bar:.0f} bar "
      f"at {gamma * 1e3:.0f} mN/m")
temp_coef, temp_step = 0.02, 5.0                  # per K, K (rough)
print(f"conductivity change for {temp_step:.0f} K at {100 * temp_coef:.0f} %/K: "
      f"{100 * temp_coef * temp_step:.0f} %")
print("ALL CHECKS PASSED")
```

Output:

```
porosity 0.60; correlation length 4.0 nm; base voxel 2.0 nm
largest solver difference from half-bond network: 5.6e-17
laminate, wall/pore 0.1: across 0.2174, along 0.6400
test cell 48 nm: relative conductivity 0.33606
relative spread of plane currents 1.6e-11; worst node 4.8e-10
weak-contrast coefficient: solved 0.10486, Fourier sum 0.10486
continuum isotropic coefficient 0.08000
wall/pore 0.1, axis 1: lattice low 0.3099, value 0.4652, lattice high 0.5288
  axis average 0.4723; HS 0.3454 to 0.5609
wall/pore 0.0, axis 1: lattice low 0.0000, value 0.3361, lattice high 0.4579
  axis average 0.3455; HS 0.0000 to 0.5000
random voxels, wall/pore 0.5: HS 0.71429 to 0.72727
  1, 2, 4 cells per voxel edge: 0.69871, 0.71117, 0.71749
excess trace at h = 1, 0.5, 0.25 nm: 0.02473, 0.01248, 0.00627
L = 24 nm, 48 cells: mean 0.3481, scatter 0.0494
L = 48 nm, 16 cells: mean 0.3392, scatter 0.0208
L = 96 nm, 6 cells: mean 0.3427, scatter 0.0032
scatter ratio L = 24 to 96 nm: 15.5 (L^-3/2 law: 8.0)
mean chord: wall 10.5 nm (level-crossing formula 10.4 nm), pore 15.8 nm
L = 24 nm, h = 2, 1, 0.5 nm: 0.3252, 0.3507, 0.3656; linear limit 0.3806
gain from h = 2 to 1 nm: L = 24 nm 1.078, L = 48 nm 1.076
grid correction factor 1.170
bulk relative conductivity 0.401; with h = 0.5 nm factor 0.385
standard error of large-cell mean 0.0013; HS upper bound 0.500
inputs: 50 mS/cm, 10 um, 20 mA/cm2, 298 K
layer conductivity 20.0 mS/cm; resistance 0.0499 ohm cm2
ohmic drop 1.00 mV; thermal voltage 25.7 mV
doping 5e+18 cm^-3, bending 0.3 V: depletion 8.8 nm
wall volume deeper than depletion width: 0.000 %
pores stretched 2x along current: conductivity times 1.32
inputs: ion mobility 5e-04 cm2/Vs, wall charge 2 uC/cm2, permittivity 60
surface conduction neglecting co-ion loss 5.1 % of pore; Debye length 0.37 nm
inputs: D(HF) 1e-05, D(H2) 3e-05 cm2/s; HF 10 mol/L; H2 1 mmol/L/bar
HF drop across layer 0.155 mol/L = 1.6 % of bulk
H2 excess pressure 8.6 bar; bubble pressure 76 bar at 30 mN/m
conductivity change for 5 K at 2 %/K: 10 %
ALL CHECKS PASSED
```
